\section{Matrix sheath and Child-law expansion after a bias step}

A planar target in a plasma is switched at time $t=0$ to a potential $-V_0$ relative to the plasma. The sheath first uncovers a slab of ions of width $s_0$, the matrix sheath, and its edge then moves into the plasma. This page derives $s_0$, the equation of motion of the edge, its solution, and the number of ions that reach the target.

\subsection{Premises and conventions}

\begin{enumerate}
\item The geometry is planar. The sheath width $s(t)$ is the distance from the target to the sheath edge. The coordinate $x$ runs from the edge ($x=0$) to the target ($x=s$).
\item The potential is $\phi$, with $\phi=0$ at the edge. We use $\psi=-\phi\ge 0$, so that $\psi=V_0$ at the target. The drop $V_0>0$ is reached at once and then held constant.
\item There is one ion species, with charge $+e$ and mass $M$. In the plasma the ions have uniform density $n$ and drift towards the target at the Bohm speed $u_{\mathrm B}=(k_{\mathrm B}T_{\mathrm e}/M)^{1/2}$, where $T_{\mathrm e}$ is the electron temperature.
\item Since $eV_0\gg k_{\mathrm B}T_{\mathrm e}$, the sheath is taken to be free of electrons. They leave it before the ions move.
\item The electric field is zero at the edge, and ions cross the sheath without collisions.
\item The expansion is quasi-static: at each $t\ge 0$ the ion current and the potential in the sheath are those of a steady sheath with the momentary width $s(t)$. The expansion starts from $s(0)=s_0$.
\item In the energy balance inside the sheath, the entry energy $Mu_{\mathrm B}^2/2$ is dropped against $eV_0$. The drift $u_{\mathrm B}$ is kept in the ion supply at the edge.
\end{enumerate}

Two quantities set the scales, the speed $u_0$ of an ion that has fallen through $V_0$ and the ion plasma frequency $\omega_{\mathrm{pi}}$:
\begin{equation}
u_0=\left(\frac{2eV_0}{M}\right)^{1/2},\qquad
\omega_{\mathrm{pi}}=\left(\frac{e^2n}{\varepsilon_0M}\right)^{1/2}.
\label{eq:scales}
\end{equation}

\subsection{Step 1: the matrix sheath}

Just after the step the electrons are gone and the ions are still in place, so the charge density is $en$ throughout the sheath. Poisson's equation, $\phi''=-en/\varepsilon_0$, becomes
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{en}{\varepsilon_0}.
\end{equation}
Two integrations with $\psi(0)=\psi'(0)=0$ give
\begin{equation}
\psi(x)=\frac{en}{2\varepsilon_0}\,x^2 .
\end{equation}
The condition $\psi(s_0)=V_0$ fixes the width:
\begin{equation}
s_0=\left(\frac{2\varepsilon_0V_0}{en}\right)^{1/2}.
\label{eq:s0}
\end{equation}
Dividing $u_0$ by $s_0$ cancels the voltage and leaves
\begin{equation}
\frac{u_0}{s_0}=\left(\frac{2eV_0}{M}\,\frac{en}{2\varepsilon_0V_0}\right)^{1/2}=\omega_{\mathrm{pi}} .
\label{eq:ratio}
\end{equation}

\subsection{Step 2: the Child current at width $s$}

In a steady sheath the ion current density $J$ towards the target is the same at every $x$. Energy conservation gives the ion speed $v=(2e\psi/M)^{1/2}$, and the charge density is $J/v$. Poisson's equation now reads
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{J}{\varepsilon_0}\left(\frac{2e}{M}\right)^{-1/2}\psi^{-1/2}.
\end{equation}
Multiply by $\psi'$ and integrate from the edge, where $\psi$ and $\psi'$ vanish:
\begin{equation}
\frac12\left(\frac{d\psi}{dx}\right)^2=\frac{2J}{\varepsilon_0}\left(\frac{2e}{M}\right)^{-1/2}\psi^{1/2}.
\end{equation}
Because $\psi$ grows towards the target, we take the positive root. Separating the variables and integrating once more gives
\begin{equation}
\frac43\,\psi^{3/4}=2\left(\frac{J}{\varepsilon_0}\right)^{1/2}\left(\frac{2e}{M}\right)^{-1/4}x .
\end{equation}
Setting $\psi=V_0$ at $x=s$ and squaring yields the Child law,
\begin{equation}
J=\frac49\,\varepsilon_0\left(\frac{2e}{M}\right)^{1/2}\frac{V_0^{3/2}}{s^2}.
\label{eq:child}
\end{equation}
The profiles that belong to it are
\begin{equation}
\psi=V_0\left(\frac{x}{s}\right)^{4/3},\qquad
v=u_0\left(\frac{x}{s}\right)^{2/3}.
\label{eq:profiles}
\end{equation}

\subsection{Step 3: motion of the edge}

During $dt$ the edge recedes from the target by $ds$ and uncovers $n\,ds$ ions per unit area. In the same time the drift carries $n\,u_{\mathrm B}\,dt$ ions towards the target across a fixed plane. The current supplied at the edge is therefore
\begin{equation}
J=en\left(\frac{ds}{dt}+u_{\mathrm B}\right).
\label{eq:supply}
\end{equation}
By the quasi-static premise this equals the Child current. Equation \eqref{eq:s0} gives $\varepsilon_0V_0/(en)=s_0^2/2$, so dividing \eqref{eq:child} by $en$ turns the factor $4/9$ into $2/9$:
\begin{equation}
\frac{ds}{dt}=\frac29\,\frac{s_0^2u_0}{s^2}-u_{\mathrm B}.
\label{eq:motion}
\end{equation}
The edge stops where the right-hand side vanishes. This defines the steady width
\begin{equation}
s_{\mathrm c}=s_0\left(\frac{2u_0}{9u_{\mathrm B}}\right)^{1/2}.
\label{eq:sc}
\end{equation}
The sheath expands from $s_0$ if $s_0<s_{\mathrm c}$, that is, if $u_0>9u_{\mathrm B}/2$. We assume this from here on.

\subsection{Step 4: the cube-root law}

While $s^2\ll s_{\mathrm c}^2$, the drift term in \eqref{eq:motion} is small against the first term, since their ratio is $s^2/s_{\mathrm c}^2$. Dropping it leaves
\begin{equation}
s^2\,\frac{ds}{dt}=\frac29\,s_0^2u_0 .
\end{equation}
Integration from $s(0)=s_0$ gives $s^3=s_0^3+\frac23s_0^2u_0t$. With $u_0=\omega_{\mathrm{pi}}s_0$ from \eqref{eq:ratio}, and with the result named $s_3$ to mark the dropped term,
\begin{equation}
s_3(t)=s_0\left(1+\frac23\,\omega_{\mathrm{pi}}t\right)^{1/3}.
\label{eq:cube}
\end{equation}

\subsection{Step 5: the solution with drift}

Written with $s_{\mathrm c}$, equation \eqref{eq:motion} is $ds/dt=u_{\mathrm B}(s_{\mathrm c}^2/s^2-1)$. Separating the variables gives
\begin{equation}
u_{\mathrm B}t=\int_{s_0}^{s}\frac{s'^2\,ds'}{s_{\mathrm c}^2-s'^2}.
\label{eq:time}
\end{equation}
The integrand equals $-1+s_{\mathrm c}^2/(s_{\mathrm c}^2-s'^2)$, whose antiderivative is $-s'+s_{\mathrm c}\operatorname{artanh}(s'/s_{\mathrm c})$. Hence
\begin{equation}
\operatorname{artanh}\frac{s}{s_{\mathrm c}}-\frac{s}{s_{\mathrm c}}
=\frac{u_{\mathrm B}t}{s_{\mathrm c}}
+\operatorname{artanh}\frac{s_0}{s_{\mathrm c}}-\frac{s_0}{s_{\mathrm c}} .
\label{eq:implicit}
\end{equation}
As $t\to\infty$ the right-hand side diverges, so $s\to s_{\mathrm c}$.

The same integral bounds the error of the cube-root law. For $s_0\le s'\le s<s_{\mathrm c}$ the denominator in \eqref{eq:time} lies between $s_{\mathrm c}^2-s^2$ and $s_{\mathrm c}^2$. Replacing it by these two constants, and using $3u_{\mathrm B}s_{\mathrm c}^2=\frac23s_0^2u_0$, we find
\begin{equation}
s^3-s_0^3\;\le\; s_3^3-s_0^3\;\le\;\frac{s^3-s_0^3}{1-s^2/s_{\mathrm c}^2}.
\label{eq:bound}
\end{equation}
The cube-root law thus never gives too small a width within this model, and it merges with the solution of \eqref{eq:motion} when $s^2/s_{\mathrm c}^2\to 0$.

\subsection{Step 6: check of the quasi-static premise}

From \eqref{eq:profiles}, an ion crosses a sheath of fixed width $s$ in the time
\begin{equation}
\tau=\int_0^s\frac{dx}{v}=\frac{s^{2/3}}{u_0}\int_0^s x^{-2/3}\,dx=\frac{3s}{u_0}.
\label{eq:transit}
\end{equation}
At its momentary speed, the edge moves in this time by the fraction
\begin{equation}
\frac{\tau}{s}\frac{ds}{dt}=\frac23\left(\frac{s_0}{s}\right)^2-\frac{3u_{\mathrm B}}{u_0}
\label{eq:qs}
\end{equation}
of the width. For an expanding sheath this fraction is positive and smaller than $\frac23(s_0/s)^2$. The premise is therefore self-consistent once $s^2\gg s_0^2$. Near $s=s_0$ with $u_{\mathrm B}\ll u_0$ the fraction is close to $2/3$, so there the Child current is a modelling choice that supplies the starting value.

\subsection{Step 7: ions delivered to the target}

The dose follows from counting ions per unit area. The matrix sheath held $ns_0$ ions. By \eqref{eq:supply}, a further $n(s-s_0)+nu_{\mathrm B}t$ have entered by time $t$. The ions still in flight number $J\tau/e$, because $J/e$ ions enter per unit time and each stays for $\tau$. With $J/e=\frac29ns_0^2u_0/s^2$ this is $\frac23ns_0^2/s$. The number that has arrived is
\begin{equation}
N(t)=n\left(s+u_{\mathrm B}t-\frac{2s_0^2}{3s}\right).
\label{eq:dose}
\end{equation}
At $t=0$ this expression equals $ns_0/3$ instead of zero. The reason is the starting condition: a Child sheath of width $s_0$ holds two thirds of the ions of the matrix sheath, and the model counts the missing third as delivered at once.

\subsection{Numerical illustration: N$_2^+$ immersion implantation of a silicon wafer}

A wafer in a nitrogen plasma is stepped to $V_0=$ 20~kV. The wafer surface is treated as a planar equipotential, and N$_2^+$ with $M=$ 28.0~amu as the one ion species. The plasma is a model with an assumed density $n=$ 10¹⁰~cm$^{-3}$ and an assumed $k_{\mathrm B}T_{\mathrm e}=$ 3~eV. We ask for the sheath at $t=$ 1000~ns.

\textbf{Scales.} Equations \eqref{eq:scales} and \eqref{eq:s0} give $u_0=$ 371~km/s, $\omega_{\mathrm{pi}}=$ 0.0250~ns$^{-1}$ and $s_0=$ 1.49~cm. The Bohm speed is 3.22~km/s, and \eqref{eq:sc} gives the steady width $s_{\mathrm c}=$ 7.53~cm. The condition $s_0<s_{\mathrm c}$ is met.

\textbf{Width.} The cube-root law \eqref{eq:cube} gives $s_3=$ 3.87~cm. Solving \eqref{eq:implicit} for $s$ gives $s=$ 3.67~cm. The cube-root value is larger by 5.4\%, in the direction required by \eqref{eq:bound}; here $s^2/s_{\mathrm c}^2=$ 0.238.

\textbf{Quasi-static check.} At this width the transit time \eqref{eq:transit} is 297~ns, and the fraction \eqref{eq:qs} is 0.083.

\textbf{Current and dose.} With the width from \eqref{eq:implicit}, the Child current density \eqref{eq:child} is 21.7~A/m$^2$. Equation \eqref{eq:dose} gives $N=$ 3.59 × 10¹⁰~cm$^{-2}$ ions delivered since the step, of which 4.96 × 10⁹~cm$^{-2}$ is the third of the matrix ions counted at $t=0$. Each N$_2^+$ carries two nitrogen atoms, so 7.19 × 10¹⁰~cm$^{-2}$ nitrogen atoms have reached the wafer in this model.